Zero-current voltage probes on a uniform chain: resistance against length

**Question**

I am modelling a thin semiconductor wire as a tight-binding chain between two leads made of the same chain. The exercise asks me to attach an identical voltage probe to every site, let none of them draw a net current, and show numerically that the resistance crosses from a length-independent contact value to linear growth with length.

Without probes I get h/(2e²) = 12.9 kΩ at every length, as I should. With probes, each entering the Green function as a self-energy −iγ/2, the transmission from left lead to right lead falls exponentially. Taking R = h/(2e² T_RL), I find about 27 MΩ for a 100 nm wire, and ln R is a straight line in the length. That is neither of the two regimes.

My wire is meant to resemble In2O3: mass 0.2 m_e, mobility 200 cm²/Vs, Fermi energy 0.2 eV above the bottom of the only occupied subband, site spacing 0.5 nm. What is missing, and how would I know that a linear result is the right one?

**Answer**

Your Green function is fine. What is missing is the zero-current condition. The self-energy −iγ/2 takes electrons out of the wire, and nothing in T_RL puts them back. Your formula gives the current reaching the right lead when every probe is held at the right lead's voltage, so that each probe drains the wire. A voltage probe must float to the voltage at which it returns as much current as it takes.

**Setting up the calculation**

Take N sites, length L = Na, hopping −t, and E measured from the band bottom. I assume linear response, zero temperature, two spin directions and an energy inside the band. In the leads

E = 2t(1 − cos k0), 0 < k0 < π.

Removing a semi-infinite lead leaves a self-energy Σ on the end site. Since the lead looks the same after one site is stripped off,

Σ = t²/(E − 2t − Σ).

With E − 2t = −2t cos k0 this becomes

Σ² + 2t cos k0 Σ + t² = 0, so Σ = −t e^{±ik0}.

The retarded solution has a negative imaginary part, which selects the plus sign. The lead broadening is then

Γ = −2 Im Σ = 2t sin k0 = dE/dk0 = ħv/a.

Invert E + iγ/2 − H, with Σ subtracted on the first and last sites, to get G. Between any two terminals (leads or probes)

T_ij = Γ_i Γ_j |G_ij|²,

where Γ_i is Γ for a lead and γ for a probe, and G is taken between the sites they touch. The current entering from terminal i is

I_i = (2e²/h) Σ_j T_ij (V_i − V_j).

Set V_L = 1, V_R = 0 and I_i = 0 at each probe. That gives N linear equations,

(Σ_{j≠i} T_ij) V_i − Σ_{probes j≠i} T_ij V_j = T_iL,

where the first sum includes both leads. With R0 = h/(2e²), the current arriving on the right gives

R/R0 = 1/(T_RL + Σ_i T_Ri V_i).

The second term in the denominator is what you left out.

**One site by hand**

For N = 1 both leads touch the same site:

1/G = −2t cos k0 + 2t e^{ik0} + iγ/2 = i(Γ + γ/2).

Hence T_RL = Γ²/(Γ + γ/2)², and the transmission from the probe to either lead is γΓ/(Γ + γ/2)². By symmetry V_1 = 1/2, so

T_RL + T_R1/2 = Γ(Γ + γ/2)/(Γ + γ/2)² = Γ/(Γ + γ/2),

R/R0 = 1 + γ/(2Γ).

The probe adds a small resistance to a contact resistance that was already there.

**Why a long chain is linear**

Deep inside a long chain the ends no longer matter, and G depends only on the separation n. Define a complex wavenumber q = k + iκ, κ > 0, by

E + iγ/2 = 2t(1 − cos q).

The equation for G is

−2t cos q G_n + t(G_{n+1} + G_{n−1}) = δ_{n0}.

Try G_n = C e^{iq|n|}. For n ≠ 0 the left side vanishes, because e^{iq} + e^{−iq} = 2 cos q. At n = 0 it gives C(−2t cos q + 2t e^{iq}) = 2it sin q · C = 1. Therefore

G_n = e^{iq|n|}/(2it sin q).

The imaginary part of the definition of q, with cos q = cos k cosh κ − i sin k sinh κ, gives

γ = 4t sin k sinh κ.

Also |sin q|² = sin²k cosh²κ + cos²k sinh²κ = sin²k + sinh²κ. The probe-to-probe transmission is then

P_n = γ²|G_n|² = 4 sin²k sinh²κ e^{−2κ|n|}/(sin²k + sinh²κ).

Now let the probe voltages fall by δ per site. Probe i sees the difference nδ towards site i + n and −nδ towards site i − n. Since P_n = P_{−n}, these contributions cancel, so a linear profile satisfies every zero-current condition in the bulk.

To find the current, cut the chain between two sites. There are n pairs of separation n that straddle the cut, each with voltage difference nδ:

I = (2e²/h) δ Σ_{n≥1} n² P_n.

The resistance per site is δ/I = R0/λ, with λ = Σ_{n≥1} n² P_n. Write x = e^{−2κ}. Applying x d/dx twice to Σ xⁿ = x/(1 − x) gives first x/(1 − x)², then

Σ n² xⁿ = x(1 + x)/(1 − x)³ = 2e^{−3κ} cosh κ/(8e^{−3κ} sinh³κ) = cosh κ/(4 sinh³κ).

Multiplying by the prefactor of P_n and inverting,

1/λ = tanh κ (1 + sinh²κ/sin²k).

For a long chain, then,

R = R0(c + N/λ),

where the constant c contains whatever happens at the ends.

The factor tanh κ has a classical reading. Suppose an electron passes a site unabsorbed with probability x, and an absorbed one is re-emitted forwards or backwards with equal chance. The site transmits T_s = (1 + x)/2, so (1 − T_s)/T_s = (1 − x)/(1 + x) = tanh κ. When scatterers are combined without phase, T = T_1T_2/(1 − R_1R_2) with R_i = 1 − T_i, and the quantities (1 − T)/T add. The classical result is therefore R/R0 = 1 + N tanh κ. The bracket in 1/λ is the wave correction to its slope. With strong probes the constant 1 can change as well.

For weak probes, κ ≪ 1 and κ ≪ sin k, so κ ≈ γ/(2Γ) and

λ ≈ 2Γ/γ = 2ħv/(γa), or λa ≈ 2vτ with τ = ħ/γ.

The direct transmission decays as e^{−2κN}, over 1/(2κ) ≈ λ/2 sites. The resistance length is twice as long because half of the absorbed electrons are re-emitted forwards.

**An independent check of the slope**

The same λ follows from an integral over momentum p (in units of 1/a). With ε_p = 2t(1 − cos p) and G_p = 1/(E + iγ/2 − ε_p), multiplying G_n by n corresponds to differentiating G_p. Parseval's identity gives

Σ_{all n} n²|G_n|² = ∫ dp/(2π) |dG_p/dp|² = ∫ dp/(2π) (dε_p/dp)² |G_p|⁴,

with p running over one period. Half of this sum, times γ², is λ. With A_p = γ|G_p|²,

λ = ½ ∫ dp/(2π) (2t sin p)² A_p².

I compared the slope between two long chains, the closed formula and this integral for your wire and for (E/t, γ/t) = (2, 0.5), (1, 1.5) and (0.3, 0.8). The matrix slope agreed with the formula to a relative 10⁻⁶, and the integral to 10⁻⁸.

The case (1, 1.5) shows what strong probes do. The slope is 0.477 R0 per site, against 0.389 from tanh κ and 0.433 from γ/(2Γ). Growth is still linear, but neither simple estimate gives its rate.

**Your wire**

A probe re-emits an absorbed electron with no memory of its direction, so the absorption rate γ/ħ is also the momentum relaxation rate 1/τ that sets the mobility μ = eτ/m. The inputs give

t = ħ²/(2ma²) = 0.762 eV,
τ = μm/e = 22.7 fs, γ = ħ/τ = 0.0289 eV,
cos k0 = 1 − 0.2/(2 × 0.762) = 0.869, Γ = 2t sin k0 = 0.755 eV.

One site therefore has R/R0 = 1 + 0.0289/(2 × 0.755) = 1.019. The complex wavenumber has k = 0.518 and κ = 0.01916, so

1/λ = 0.01916 × 1.0015 = 0.01919,

λ = 52.1 sites, or 26.1 nm.

Solving the full matrix problem gives the values below. The log slope is taken between half and twice the stated length. The direct share is the fraction of the current that never entered a probe.

L (nm)   R (kΩ)   log slope   direct share
1        13.4     0.04        0.96
5        15.4     0.17        0.81
26       25.8     0.50        0.27
50       37.7     0.65        0.063
100      62.4     0.79        0.0023
200      112.0    0.88        2 × 10⁻⁶

At 100 nm the formula gives 12.9 × (1 + 200/52.1) = 62.4 kΩ, as does the matrix. Your 27 MΩ came from the 0.23% of the current that goes straight through.

The table also shows what "crosses" means. No mechanism switches on at 26 nm: the slope of 0.495 kΩ/nm is there from the first sites. The resistance is nearly length-independent while N ≪ λ because the added part is small beside R0. The local log slope of 1 + N/λ is N/(N + λ), which passes 1/2 at N = λ and tends to 1. To show both regimes, plot R on logarithmic axes from L ≪ 26 nm to several times 26 nm.

**Where the contact resistance sits**

Look at the probe voltages too. In an 800-site chain I extrapolated the straight central part to the left edge, half a spacing outside the first site. The voltage there lies 0.500 I R0 below that of the left lead. By symmetry the right end has the same drop. The constant R0 is thus shared equally between the two ends, and the fitted offset is c = 1.0001.

A poorer contact separates the two terms. Reduce the left contact hopping to t/2 and keep everything else fixed. Without probes this contact transmits T = 0.304. Phase-free addition predicts the offset 1 + (1 − T)/T = 1/T = 3.29. The matrix gives 3.45, or 44.6 kΩ, while the slope is unchanged to a relative 10⁻⁶. The slope belongs to the bulk, where G has forgotten the ends. Phase-free addition ignores the standing wave that direct and reflected waves form in front of the contact, and here it is 5% too low.

**What the probes assume about scattering**

Each probe destroys phase memory as well as direction. Static disorder also reverses electrons but preserves their phase memory. The difference is small in a wire much shorter than λ and large in one much longer. Give the sites random energies u of variance Γ²/λ and remove the probes. To lowest order one site reflects with amplitude u/(iΓ), hence with mean probability 1/λ, close to that of your probes.

For two coherent scatterers

ln T = ln T_1 + ln T_2 − ln|1 − √(R_1R_2) e^{iφ}|².

The last term averages to zero over a uniformly distributed phase φ, so ln T is what adds, and ⟨ln T⟩ ≈ −N/λ for weak disorder. A simulation of 4000 chains with N = 800 and λ = 400 gave −1.96, with a statistical error of about 0.02, against the predicted −2. For your 100 nm wire the typical resistance, R0 exp(−⟨ln T⟩), is about 0.6 MΩ instead of 62 kΩ. The 62 kΩ therefore assumes that phase is lost before such localization develops. Weaker phase loss can still give linear growth in a longer wire, but with a steeper slope.

**How this compares with a real In2O3 wire**

The mass and mobility are rough values for clean bulk material in which lattice vibrations limit the mobility. Using either in a thin wire is an approximation. With this mass, a 3 nm square cross-section with hard walls puts the lowest subband 0.42 eV above the bulk band edge, where the real band is no longer parabolic and the mass is larger. The next subband lies 0.63 eV above the first for a parabolic band. An illustrative Kane nonparabolicity of 0.5 eV⁻¹ would cut this to 0.40 eV and raise the mass at the Fermi level by about half. One subband is reasonable in either case, but grown wires are usually much thicker, often tens of nanometres. Surface scattering could well lower the mobility. At fixed mass and Fermi energy, halving it doubles the slope and takes the 100 nm wire to about 112 kΩ, provided the added scattering destroys phase as the probes do. Static roughness keeps phase and would raise the resistance further.

The charge is 0.66 electrons per nm. If it is held by a gate around all four faces through an insulator of relative permittivity 20, the mean field there is 0.5 MV/cm, below the rough few MV/cm at which good gate oxides break down. A real metal contact may also reflect electrons, which raises the offset as above.

Other corrections are smaller. At 300 K and fixed chemical potential, the 100 nm wire has 62.96 kΩ if each probe balances its total current, and 63.02 kΩ if it balances the current at each energy separately. Both are within 1% of the zero-temperature value. Letting electrons change energy inside a probe connects the energy channels at that site, which can only lower the resistance. Halving the grid spacing at fixed γ lengthens λa by 2.6%, and the continuum value 2vτ = 27.0 nm lies 3.5% above the 26.1 nm used here. The chain's band is not quite parabolic at 0.5 nm spacing, so its slope and electron density correspond to a mobility of 191 cm²/Vs instead of the intended 200; at 0.25 nm they give 198. A mass 10% larger, at fixed mobility and Fermi energy, lengthens λa by 4.5%; the mass change in a 3 nm wire may be several times larger than that.

These figures leave out self-consistent charge, electron correlation and any dependence of γ on energy or temperature. The zero-temperature values therefore do not describe a cooled wire, in which lattice vibrations would scatter less. The weak-probe estimate also fails near a band edge, where Γ goes to zero and γ/Γ is no longer small. Most of these figures appear with more digits in the numerical output below.

Computed values

```
mass 0.2 m_e; mobility 200 cm2/Vs (rough)
Fermi energy 0.2 eV; spacing 0.5 nm; side 3.0 nm
hopping t = 0.7620 eV; tau = 22.74 fs
probe broadening gamma = 0.02894 eV
lead k0 = 0.51809 rad/site; Gamma = 0.7547 eV
complex wave: k = 0.51841, kappa = 0.019162 per site
R0 = h/(2e^2) = 12.9064 kOhm
one site: R/R0 = 1.019174
lambda = 52.115 sites = 26.057 nm
weak-probe lambda = 52.154 sites
fitted slope: 1/slope = 52.115 sites
offset c = 1.000091; end drop = 0.50005 I*R0
resistance per length = 0.4953 kOhm/nm
direct transmission decay = 0.038324 per site
N, L(nm), R(kOhm), R0(1+N/lam)(kOhm), log slope, direct share
   2    1.0    13.401    13.402  0.040  9.63e-01
   4    2.0    13.897    13.897  0.076  9.25e-01
  10    5.0    15.383    15.383  0.168  8.13e-01
  20   10.0    17.860    17.859  0.284  6.43e-01
  52   26.0    25.784    25.784  0.499  2.73e-01
 100   50.0    37.672    37.672  0.652  6.33e-02
 200  100.0    62.438    62.437  0.786  2.27e-03
 400  200.0   111.969   111.967  0.878  1.91e-06
strong probes, E = t, gamma = 1.5 t, slope per site (units R0):
  matrix 0.47734; classical tanh 0.38917; weak 0.43301
weak contact (bond 0.5 t): T = 0.3036, 1/T = 3.2936
  offset = 3.4522 R0 = 44.55 kOhm
100 nm wire, zero temperature: 62.438 kOhm
  300 K, energy exchanged: 62.963 kOhm
  300 K, energy conserved: 63.018 kOhm
  coherent disorder, typical: 591.8 kOhm
  current at 10 mV, zero temperature: 160.2 nA
weak disorder test: <ln T> = -1.960, law -2.000
kT = 0.02585 eV; next subband 0.627 eV above first
occupation at next subband bottom = 6.8e-08
line density = 0.660 per nm
gate field (permittivity 20) = 0.497 MV/cm
crossover length, half spacing: 26.737 nm
crossover length, mass +10%: 27.236 nm
```
